# Domain growth under an r⁻³ probe field: linear and Merz walls: a program that tests the result

```python
"""
Growth of a cylindrical ferroelectric domain under a localized probe.
Result under test: if the mean film field obeys r^3 E(r) -> A, then
  linear mobility  dr/dt = mu E            gives r ~ (4 mu A t)^(1/4),
  Merz wall speed  dr/dt = v0 exp(-Ea/E)   gives r ~ L [ln(v0 t/L)]^(1/3),
with L = (A/Ea)^(1/3).
Symbols: r wall radius, t time, E thickness-averaged field, A far-field
coefficient, mu wall mobility, v0 limiting speed, Ea activation field.
The probe is a charge above a dielectric film on a grounded electrode; the
metal tip surface is an equipotential of that charge and its images.
Internal units: nm, V, s (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge, pi
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Round model inputs
eps = 10.0               # relative permittivity of the film
thickness = 20.0         # nm
charge_height = 40.0     # nm
apex_gap = 10.0          # nm
tip_voltage = 15.0       # V
activation = 0.5         # V/nm
v0 = 1.0e10              # nm/s
mobility = 1.0e11        # nm^2/(V s)
r_start = 10.0           # nm
polarization = 0.08      # C/m^2
wall_energy = 0.01       # J/m^2
cone_half_angle = np.radians(15.0)

orders = np.arange(240)
beta = (eps - 1) / (eps + 1)
weights = 2 / (1 + eps) * (-beta) ** orders
heights = charge_height + 2 * orders * thickness


def inside_unit(r, depth):
    """Potential in the film for Q/(4 pi epsilon_0) = 1 V nm."""
    rr = np.asarray(r, dtype=float)[..., None]
    near = 1 / np.sqrt(rr**2 + (heights + depth) ** 2)
    far = 1 / np.sqrt(rr**2 + (heights + 2 * thickness - depth) ** 2)
    return np.sum(weights * (near - far), axis=-1)


def above_unit(r, height):
    """Potential above the film for the same unit charge."""
    rr = np.asarray(r, dtype=float)[..., None]
    direct = 1 / np.sqrt(r**2 + (height - charge_height) ** 2)
    mirror = 1 / np.sqrt(r**2 + (height + charge_height) ** 2)
    near = 1 / np.sqrt(rr**2 + (heights + height) ** 2)
    far = 1 / np.sqrt(rr**2 + (heights + 2 * thickness + height) ** 2)
    return direct - mirror + np.sum(weights * (near - far), axis=-1)


def slope(function, x, step):
    return (function(x + step) - function(x - step)) / (2 * step)


# Electrostatic conditions, by finite differences at several radii
for radius in (5.0, 25.0, 90.0):
    d_above = slope(lambda y: above_unit(radius, y), 0.0, 1e-3)
    d_inside = slope(lambda z: inside_unit(radius, z), 0.0, 1e-3)
    assert abs(d_above / (-eps * d_inside) - 1) < 1e-6
    assert abs(above_unit(radius, 0.0) - inside_unit(radius, 0.0)) < 1e-13
    assert abs(inside_unit(radius, thickness)) < 1e-13

q = tip_voltage / float(above_unit(0.0, apex_gap))     # V nm
charge = 4 * pi * epsilon_0 * q * 1e-9                 # C
A = 2 * q * (charge_height + thickness / eps) / eps    # V nm^2
L = (A / activation) ** (1 / 3)


def film_field(r):
    return q * inside_unit(r, 0.0) / thickness


def cubic_field(r):
    return A / np.asarray(r, dtype=float) ** 3


far_ratio = float(film_field(3000.0)) * 3000.0**3 / A
assert abs(far_ratio - 1) < 2e-3

# Linear mobility: direct integration of the equation of motion
linear_times = np.array([1e-7, 1e-6, 1e-5, 1e-1, 1.0])
linear = solve_ivp(lambda t, r: mobility * film_field(r), (0, 1.0),
                   [r_start], method="LSODA", t_eval=linear_times,
                   rtol=1e-9, atol=1e-8)
assert linear.success
linear_r = linear.y[0]
linear_law = (4 * mobility * A * linear_times) ** 0.25
linear_ratio = linear_r[-1] / linear_law[-1]
linear_slope = np.log(linear_r[-1] / linear_r[-2]) / np.log(10.0)
assert abs(linear_ratio - 1) < 1e-3
assert abs(linear_slope - 0.25) < 1e-3

# Merz motion in the cubic field: s = ln(v0 t/L), y = (r/L)^3 - s.
# The equation of motion becomes dy/ds = 3 (y+s)^(2/3) exp(-y) - 1.
# The clock starts at s = -4 with r/L = 0.5; late times forget this.
s_values = np.array([20.0, 100.0, 1000.0, 10000.0])
merz = solve_ivp(lambda s, y: 3 * np.cbrt(y + s) ** 2 * np.exp(-y) - 1,
                 (-4.0, 10000.0), [0.125 + 4.0], method="Radau",
                 t_eval=s_values, rtol=1e-9, atol=1e-10)
assert merz.success
cube = merz.y[0] + s_values
refined_cube = s_values + np.log(3) + 2 / 3 * np.log(s_values)
assert np.all(np.abs(cube - refined_cube) < np.log(s_values) / s_values)
merz_ratio = np.cbrt(cube / s_values)
assert np.all(np.diff(np.abs(merz_ratio - 1)) < 0)
assert abs(merz_ratio[-1] - 1) < 1e-3
log_power = np.log(cube[-1] / cube[-2]) / (3 * np.log(10.0))
assert abs(log_power - 1 / 3) < 2e-3


def log_merz_time(r, field, barrier=activation):
    """ln(t / 1 s) needed to grow from r_start to r, by quadrature."""
    def exponent(x):
        return barrier / field(x)
    steepness = float(slope(exponent, r, 1e-4 * r))
    lower = max(r_start, r - 60 / steepness)
    grid = np.linspace(lower, r, 6001)
    top = float(exponent(r))
    values = np.exp(exponent(grid) - top)
    area = np.sum((values[1:] + values[:-1]) * np.diff(grid)) / 2
    return top + np.log(area / v0)


def merz_radius(t, field, barrier=activation):
    return brentq(lambda r: log_merz_time(r, field, barrier) - np.log(t),
                  r_start + 1, 300.0, xtol=1e-8)


# Merz law with the full film field also reaches the cubic-log limit
r_far = 3000.0
general_ratio = (log_merz_time(r_far, film_field) + np.log(v0 / L)) \
    / (r_far / L) ** 3
assert abs(general_ratio - 1) < 2e-3

# Worked Merz example, checked by direct integration in ln(t)
merz_times = np.array([1e-3, 1.0, 1e3])
film_r = np.array([merz_radius(t, film_field) for t in merz_times])
cubic_r = np.array([merz_radius(t, cubic_field) for t in merz_times])
direct_run = solve_ivp(
    lambda s, r: v0 * np.exp(s - activation / film_field(r)),
    (np.log(1e-12), np.log(merz_times[-1])), [r_start], method="Radau",
    t_eval=np.log(merz_times), rtol=1e-8, atol=1e-8)
assert direct_run.success
assert np.max(np.abs(direct_run.y[0] / film_r - 1)) < 1e-4
s_example = np.log(v0 * merz_times / L)
leading_r = L * np.cbrt(s_example)
refined_r = L * np.cbrt(s_example + np.log(3) + 2 / 3 * np.log(s_example))
assert np.max(np.abs(refined_r / cubic_r - 1)) < 5e-3

r_one = film_r[1]
E_one = float(film_field(r_one))
field_power = -r_one * float(slope(film_field, r_one, 1e-2)) / E_one
time_slope = v0 * np.exp(-activation / E_one) * merz_times[1] / r_one

# Effects left out of the growth laws
tension_voltage = wall_energy / (2 * polarization)     # V
cone_log = np.log(1 / np.tan(cone_half_angle / 2))


def cone_potential(angle):
    return tip_voltage * np.log(1 / np.tan(angle / 2)) / cone_log


def cone_flux(angle):
    return np.sin(angle) * slope(cone_potential, angle, 1e-5)


assert abs(cone_flux(0.6) / cone_flux(1.3) - 1) < 1e-7
assert abs(-cone_flux(pi / 2) / (tip_voltage / cone_log) - 1) < 1e-7


def tension_field(r):
    return film_field(r) - tension_voltage / r


def shank_field(r):
    return film_field(r) + tip_voltage / (eps * cone_log * r)


r_tension = merz_radius(1.0, tension_field)
r_shank = merz_radius(1.0, shank_field)
r_barrier = merz_radius(1.0, film_field, 1.1 * activation)
assert r_tension < r_one < r_shank
balance_radius = np.sqrt(A / tension_voltage)
shank_crossover = np.sqrt(A * eps * cone_log / tip_voltage)
peak_film = -q * float(slope(lambda z: inside_unit(0.0, z), 0.0, 1e-3))
apex_field = q * float(slope(lambda y: above_unit(0.0, y), apex_gap, 1e-3))
depolarization = polarization / (epsilon_0 * eps) / 1e8  # MV/cm
tip_top = brentq(lambda y: q * float(above_unit(0.0, y)) - tip_voltage,
                 charge_height + 1, 1000.0)

print(f"Film: permittivity {eps:.0f}, thickness {thickness:.0f} nm")
print(f"Charge height {charge_height:.0f} nm, apex gap {apex_gap:.0f} nm")
print(f"Tip voltage {tip_voltage:.0f} V, tip height {tip_top-apex_gap:.1f} nm")
print(f"Activation field {10*activation:.1f} MV/cm, v0 {v0*1e-9:.0f} m/s")
print(f"Linear mobility {mobility*1e-14:.1e} cm2/(V s)")
print(f"Starting radius {r_start:.0f} nm")
print(f"Effective charge {charge/elementary_charge:.0f} e")
print(f"q = Q/(4 pi epsilon_0) = {q:.1f} V nm")
print(f"Far-field coefficient A = {A:.1f} V nm2")
print(f"Merz length L = {L:.3f} nm, L/v0 = {L/v0*1e9:.3f} ns")
print(f"r^3 E/A at 3000 nm = {far_ratio:.6f}")
for i in range(3):
    print(f"Linear, t={linear_times[i]:.0e} s: film {linear_r[i]:.1f} nm, "
          f"law {linear_law[i]:.1f} nm")
print(f"Linear at 1 s (test only): radius/law {linear_ratio:.6f}")
print(f"Linear late slope dln(r)/dln(t) = {linear_slope:.5f}")
for i in range(3):
    print(f"Merz, t={merz_times[i]:.0e} s: film {film_r[i]:.2f} nm, "
          f"cubic {cubic_r[i]:.2f} nm")
    print(f"  ln(v0 t/L) {s_example[i]:.3f}; leading {leading_r[i]:.2f} nm, "
          f"refined {refined_r[i]:.2f} nm")
for i in range(4):
    print(f"Cubic Merz, ln(v0 t/L)={s_values[i]:.0f}: "
          f"radius/leading law {merz_ratio[i]:.6f}")
print(f"Late power of ln(t) = {log_power:.5f}")
print(f"Film-field Merz log ratio at 3000 nm = {general_ratio:.6f}")
print(f"At Merz radius for 1 s: mean field {10*E_one:.4f} MV/cm")
print(f"  local field power {field_power:.3f}, time slope {time_slope:.5f}")
print(f"Mean field under tip {10*float(film_field(0.0)):.3f} MV/cm")
print(f"Peak film field {10*peak_film:.3f} MV/cm")
print(f"Gap field at tip apex {apex_field:.3f} V/nm")
print(f"Polarization {100*polarization:.0f} uC/cm2, "
      f"wall energy {1000*wall_energy:.0f} mJ/m2")
print(f"Merz radius at 1 s with wall tension {r_tension:.2f} nm")
print(f"Tension balances cubic field at {balance_radius:.1f} nm")
print(f"Shank half-angle {np.degrees(cone_half_angle):.0f} degrees")
print(f"Merz radius at 1 s, tip plus full-cone field (overestimate): {r_shank:.2f} nm")
print(f"Field of a full cone alone equals cubic field at {shank_crossover:.1f} nm")
print(f"Merz radius at 1 s, activation field +10%: {r_barrier:.2f} nm")
print(f"Unscreened depolarization field {depolarization:.2f} MV/cm")
print(f"Mean probe field / that field at 1 s: {10*E_one/depolarization:.4f}")
print("all good")
```

Printed output:

```
Film: permittivity 10, thickness 20 nm
Charge height 40 nm, apex gap 10 nm
Tip voltage 15 V, tip height 74.7 nm
Activation field 5.0 MV/cm, v0 10 m/s
Linear mobility 1.0e-03 cm2/(V s)
Starting radius 10 nm
Effective charge 714 e
q = Q/(4 pi epsilon_0) = 1028.2 V nm
Far-field coefficient A = 8636.7 V nm2
Merz length L = 25.850 nm, L/v0 = 2.585 ns
r^3 E/A at 3000 nm = 0.999844
Linear, t=1e-07 s: film 128.3 nm, law 136.3 nm
Linear, t=1e-06 s: film 239.0 nm, law 242.4 nm
Linear, t=1e-05 s: film 429.4 nm, law 431.1 nm
Linear at 1 s (test only): radius/law 0.999988
Linear late slope dln(r)/dln(t) = 0.25001
Merz, t=1e-03 s: film 49.14 nm, cubic 64.80 nm
  ln(v0 t/L) 12.866; leading 60.57 nm, refined 64.68 nm
Merz, t=1e+00 s: film 61.59 nm, cubic 73.44 nm
  ln(v0 t/L) 19.774; leading 69.90 nm, refined 73.37 nm
Merz, t=1e+03 s: film 70.53 nm, cubic 80.34 nm
  ln(v0 t/L) 26.681; leading 77.24 nm, refined 80.29 nm
Cubic Merz, ln(v0 t/L)=20: radius/leading law 1.050158
Cubic Merz, ln(v0 t/L)=100: radius/leading law 1.013775
Cubic Merz, ln(v0 t/L)=1000: radius/leading law 1.001899
Cubic Merz, ln(v0 t/L)=10000: radius/leading law 1.000241
Late power of ln(t) = 0.33261
Film-field Merz log ratio at 3000 nm = 1.000150
At Merz radius for 1 s: mean field 0.2209 MV/cm
  local field power 1.920, time slope 0.02407
Mean field under tip 0.938 MV/cm
Peak film field 1.208 MV/cm
Gap field at tip apex 1.510 V/nm
Polarization 8 uC/cm2, wall energy 10 mJ/m2
Merz radius at 1 s with wall tension 60.15 nm
Tension balances cubic field at 371.7 nm
Shank half-angle 15 degrees
Merz radius at 1 s, tip plus full-cone field (overestimate): 78.97 nm
Field of a full cone alone equals cubic field at 108.0 nm
Merz radius at 1 s, activation field +10%: 58.55 nm
Unscreened depolarization field 9.04 MV/cm
Mean probe field / that field at 1 s: 0.0245
all good
```
